# When the second subband of an ultrathin oxide channel fills: verification in Python

```python
"""
Result under test: in a flat hard-wall film of thickness L, with one
spin-degenerate valley and one isotropic mass m, the second subband starts
to fill at zero temperature at the sheet density n_c = 3*pi/(2*L**2).
Symbols: E1, E2 subband bottoms; D = m/(pi*hbar**2) density of states per
subband and area; kF Fermi wave number; mu mobility; tau scattering time.
Internal units: nm, eV, sheet density in nm^-2 (1 nm^-2 = 1e14 cm^-2).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

HB2_2M0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
E2_EPS0 = const.e / const.epsilon_0 * 1e9                    # eV nm
TO_CM2 = 1e14


def solve_well(potential, step, mass, count=2):
    """Lowest states on interior grid points, zero amplitude at both ends."""
    t = HB2_2M0 / mass / step**2
    return eigh_tridiagonal(2 * t + potential,
                            -t * np.ones(len(potential) - 1),
                            select='i', select_range=(0, count - 1))


def flat_levels(L, mass, count=3, cells=600):
    return solve_well(np.zeros(cells - 1), L / cells, mass, count)[0]


def dos(mass):
    return mass / (2 * np.pi * HB2_2M0)


def threshold_formula(L):
    return 3 * np.pi / (2 * L**2)


def fill_states(L, mass_z, mass_par):
    """Sort explicit plane-wave states of a periodic square by energy.
    Returns subband labels in filling order, |k| in that order, and area."""
    side = 160 * L
    imax = int(2.6 * np.pi / L * side / (2 * np.pi))
    k = 2 * np.pi / side * np.arange(-imax, imax + 1)
    k2 = (k[:, None]**2 + k[None, :]**2).ravel()
    bottoms = flat_levels(L, mass_z)
    energy = np.concatenate([b + HB2_2M0 / mass_par * k2 for b in bottoms])
    label = np.repeat(np.arange(1, 4), len(k2))
    order = np.argsort(energy, kind='stable')
    return label[order], np.sqrt(np.tile(k2, 3)[order]), side**2


# ---- input of the example
L, mass, eps_r = 5.0, 0.2, 10.0
wall, mobility, temperature = 2.0, 20.0, 300.0
n_c = threshold_formula(L)
D = dos(mass)

# ---- levels from diagonalization against the standing-wave formula
E = flat_levels(L, mass)
E_formula = HB2_2M0 / mass * (np.pi * np.arange(1, 4) / L)**2
assert np.allclose(E, E_formula, rtol=1e-4)
gap = E[1] - E[0]

# ---- threshold by explicit filling, several masses and thicknesses
counted = {}
for thick, m in [(5.0, 0.1), (5.0, 0.2), (5.0, 0.5), (3.0, 0.2)]:
    label, kabs, area = fill_states(thick, m, m)
    first = int(np.argmax(label == 2))
    counted[(thick, m)] = 2 * first / area
    assert abs(counted[(thick, m)] / threshold_formula(thick) - 1) < 3e-3
    assert abs(kabs[:first].max() * thick / (np.sqrt(3) * np.pi) - 1) < 5e-3
    if (thick, m) == (L, mass):
        orbitals = int(round(1.5 * n_c * area / 2))
        n2_above = 2 * np.sum(label[:orbitals] == 2) / area
        assert np.all(label[:orbitals] != 3)
        assert abs(n2_above / (0.25 * n_c) - 1) < 1e-2
        kF_counted = kabs[:first].max()

# ---- unequal masses change the threshold by mass_par/mass_z
m_z = 0.25
label, _, area = fill_states(L, m_z, mass)
n_aniso = 2 * int(np.argmax(label == 2)) / area
assert abs(n_aniso / (n_c * mass / m_z) - 1) < 3e-3

# ---- nonparabolic band E(1+alpha*E)=hbar^2 k^2/2m: integrate its DOS
alpha = 0.5
bottom = (np.sqrt(1 + 4 * alpha * E) - 1) / (2 * alpha)
n_nonpar = quad(lambda x: D * (1 + 2 * alpha * x), bottom[0], bottom[1])[0]
assert abs(n_nonpar / n_c - 1) < 1e-3
assert abs(D * (bottom[1] - bottom[0]) / n_c - 1) > 0.05


# ---- self-consistent electrostatics, one occupied subband
def hartree_gap(n, eps, donors, cells=400):
    """Subband spacing; donors=True: neutral film, False: gate at z=0."""
    z = np.linspace(0, L, cells + 1)
    step = z[1]
    V = np.zeros(cells + 1)
    for _ in range(600):
        level, psi = solve_well(V[1:-1], step, mass)
        charge = np.zeros(cells + 1)
        charge[1:-1] = n * psi[:, 0]**2 / step
        if donors:
            charge = charge - n / L
        inside = cumulative_trapezoid(charge, z, initial=0)
        slope = E2_EPS0 / eps * (inside[-1] - inside)
        V_new = cumulative_trapezoid(slope, z, initial=0)
        change = np.max(np.abs(V_new - V))
        if change < 1e-8:
            return level[1] - level[0]
        V = V + 0.3 * (V_new - V)
    raise RuntimeError("self-consistency not reached")


def hartree_threshold(eps, donors, upper):
    return brentq(lambda n: D * hartree_gap(n, eps, donors) - n,
                  0.3 * n_c, upper * n_c, xtol=1e-7)


n_donor = hartree_threshold(eps_r, True, 1.5)
n_gate = hartree_threshold(eps_r, False, 12.0)
n_donor_first = n_c / (1 + D * E2_EPS0 * L / (8 * np.pi**2 * eps_r))
assert abs(n_donor / n_donor_first - 1) < 0.02
assert n_donor < n_c < n_gate
assert abs(hartree_threshold(1e6, False, 1.5) / n_c - 1) < 1e-3
for part in (0.3, 0.6, 0.9):
    assert D * hartree_gap(part * n_gate, eps_r, False) > part * n_gate
field_c = E2_EPS0 * n_c / eps_r * 10          # MV/cm
field_gate = E2_EPS0 * n_gate / eps_r * 10    # MV/cm

# ---- finite walls: matching condition against diagonalization
k0 = np.sqrt(wall * mass / HB2_2M0)
k_fin = [brentq(lambda k: k * L - j * np.pi + 2 * np.arcsin(k / k0),
                1e-9, k0 * (1 - 1e-12)) for j in (1, 2)]
E_fin = HB2_2M0 / mass * np.array(k_fin)**2
margin, step = 3.0, 0.005
points = int(round((L + 2 * margin) / step)) - 1
distance = np.abs(step * np.arange(1, points + 1) - margin - L / 2)
V_wall = np.where(distance > L / 2 + 1e-6, wall, 0.0)
V_wall[np.abs(distance - L / 2) < 1e-6] = wall / 2
E_fin_grid = solve_well(V_wall, step, mass)[0]
assert np.allclose(E_fin, E_fin_grid, rtol=2e-3)
n_fin = D * (E_fin[1] - E_fin[0])

# ---- temperature: occupation of higher subbands at n_c
kT = const.k * temperature / const.e
ladder = HB2_2M0 / mass * (np.pi * np.arange(1, 11) / L)**2


def occupation(fermi, thermal):
    return D * thermal * np.logaddexp(0, (fermi - ladder) / thermal)


def upper_share(thermal):
    fermi = brentq(lambda f: occupation(f, thermal).sum() - n_c, -1, 2)
    return occupation(fermi, thermal)[1:].sum() / n_c, fermi


share, fermi_T = upper_share(kT)
direct = quad(lambda x: D / (1 + np.exp((x - fermi_T) / kT)),
              ladder[1], ladder[1] + 40 * kT)[0]
assert abs(direct / occupation(fermi_T, kT)[1] - 1) < 1e-6
assert upper_share(kT / 100)[0] < 0.01 < share

# ---- disorder: width hbar/tau from the mobility
tau = mass * const.m_e * mobility * 1e-4 / const.e
width = const.hbar / tau / const.e
mu_equal = 2 * const.e * (L * 1e-9)**2 / (3 * np.pi**2 * const.hbar) * 1e4
assert abs(width * mobility / mu_equal / gap - 1) < 1e-3

# ---- output
print(f"Film thickness L = {L:.1f} nm")
print(f"Effective mass = {mass:.2f} free-electron masses")
print(f"Relative permittivity = {eps_r:.0f}")
print(f"hbar^2/(2 m0) = {HB2_2M0:.5f} eV nm^2")
print(f"First level E1 = {E_formula[0]:.4f} eV")
print(f"Second level E2 = {E_formula[1]:.4f} eV")
print(f"Spacing E2-E1 = {E_formula[1] - E_formula[0]:.4f} eV")
print(f"Density of states D = {D:.4f} per eV per nm^2")
print(f"Threshold n_c = {n_c:.4f} nm^-2")
print(f"Threshold n_c = {n_c * TO_CM2:.3e} cm^-2")
print(f"Fermi wave number sqrt(3) pi/L = {np.sqrt(3) * np.pi / L:.4f} nm^-1")
print(f"Largest filled k in explicit count = {kF_counted:.4f} nm^-1")
for (thick, m), value in counted.items():
    print(f"Counted threshold, L = {thick:.0f} nm, mass {m:.1f}: "
          f"{value * TO_CM2:.3e} cm^-2")
for thick in (3.0, 4.5, 5.5, 10.0):
    print(f"Formula threshold, L = {thick:.1f} nm: "
          f"{threshold_formula(thick) * TO_CM2:.3e} cm^-2")
print(f"Counted n_2 at n = 1.5 n_c: {n2_above / n_c:.4f} n_c")
print(f"Counted threshold, m_par {mass:.2f}, m_z {m_z:.2f}: "
      f"{n_aniso * TO_CM2:.3e} cm^-2")
print(f"Nonparabolicity alpha = {alpha:.1f} per eV")
print(f"Nonparabolic spacing = {bottom[1] - bottom[0]:.4f} eV")
print(f"Nonparabolic threshold = {n_nonpar * TO_CM2:.3e} cm^-2")
print(f"Neutral doped film, self-consistent: {n_donor * TO_CM2:.3e} cm^-2")
print(f"Neutral doped film, first order: {n_donor_first * TO_CM2:.3e} cm^-2")
print(f"Neutral doped film / n_c = {n_donor / n_c:.3f}")
print(f"One-sided gate, self-consistent: {n_gate * TO_CM2:.3e} cm^-2")
print(f"One-sided gate / n_c = {n_gate / n_c:.2f}")
print(f"Spacing at gated threshold = {n_gate / D:.3f} eV")
print(f"Gate-side field at n_c = {field_c:.2f} MV/cm")
print(f"Gate-side field at gated threshold = {field_gate:.2f} MV/cm")
print(f"Wall height = {wall:.1f} eV")
print(f"Finite-wall levels = {E_fin[0]:.4f}, {E_fin[1]:.4f} eV")
print(f"Finite-wall threshold = {n_fin * TO_CM2:.3e} cm^-2")
print(f"Finite-wall threshold / n_c = {n_fin / n_c:.3f}")
print(f"Temperature = {temperature:.0f} K, kT = {kT:.4f} eV")
print(f"Share in higher subbands at n_c = {100 * share:.1f} percent")
print(f"Mobility = {mobility:.0f} cm2/Vs")
print(f"Scattering time = {tau * 1e15:.2f} fs")
print(f"Width hbar/tau = {width:.3f} eV")
print(f"Mobility where width equals spacing = {mu_equal:.1f} cm2/Vs")
print("success")
```

Output:

```
Film thickness L = 5.0 nm
Effective mass = 0.20 free-electron masses
Relative permittivity = 10
hbar^2/(2 m0) = 0.03810 eV nm^2
First level E1 = 0.0752 eV
Second level E2 = 0.3008 eV
Spacing E2-E1 = 0.2256 eV
Density of states D = 0.8355 per eV per nm^2
Threshold n_c = 0.1885 nm^-2
Threshold n_c = 1.885e+13 cm^-2
Fermi wave number sqrt(3) pi/L = 1.0883 nm^-1
Largest filled k in explicit count = 1.0881 nm^-1
Counted threshold, L = 5 nm, mass 0.1: 1.884e+13 cm^-2
Counted threshold, L = 5 nm, mass 0.2: 1.884e+13 cm^-2
Counted threshold, L = 5 nm, mass 0.5: 1.884e+13 cm^-2
Counted threshold, L = 3 nm, mass 0.2: 5.234e+13 cm^-2
Formula threshold, L = 3.0 nm: 5.236e+13 cm^-2
Formula threshold, L = 4.5 nm: 2.327e+13 cm^-2
Formula threshold, L = 5.5 nm: 1.558e+13 cm^-2
Formula threshold, L = 10.0 nm: 4.712e+12 cm^-2
Counted n_2 at n = 1.5 n_c: 0.2502 n_c
Counted threshold, m_par 0.20, m_z 0.25: 1.507e+13 cm^-2
Nonparabolicity alpha = 0.5 per eV
Nonparabolic spacing = 0.1930 eV
Nonparabolic threshold = 1.885e+13 cm^-2
Neutral doped film, self-consistent: 1.734e+13 cm^-2
Neutral doped film, first order: 1.720e+13 cm^-2
Neutral doped film / n_c = 0.920
One-sided gate, self-consistent: 1.946e+13 cm^-2
One-sided gate / n_c = 1.03
Spacing at gated threshold = 0.233 eV
Gate-side field at n_c = 3.41 MV/cm
Gate-side field at gated threshold = 3.52 MV/cm
Wall height = 2.0 eV
Finite-wall levels = 0.0595, 0.2373 eV
Finite-wall threshold = 1.485e+13 cm^-2
Finite-wall threshold / n_c = 0.788
Temperature = 300 K, kT = 0.0259 eV
Share in higher subbands at n_c = 5.5 percent
Mobility = 20 cm2/Vs
Scattering time = 2.27 fs
Width hbar/tau = 0.289 eV
Mobility where width equals spacing = 25.7 cm2/Vs
success
```
